# Localized vibration of a zirconium atom in a hafnium chain: test program

```python
"""Localized vibration of one light atom in an infinite harmonic chain.

Result under test: host mass M, impurity mass Mi < M, equal springs K give
exactly one bound mode, with
    w_local / w_max = M / sqrt(Mi (2M - Mi)),   w_max = 2 sqrt(K/M),
    u_n = u_0 (-t)^|n|,                         t = Mi / (2M - Mi).
The impurity carries the fraction 1-t of the kinetic energy, its two bonds
the fraction 1-t^2 of the elastic energy. Rings of atoms, diagonalized
directly, stand in for the infinite chain. Separate calculations treat
single examples: a scalar simple-cubic lattice, a chain with one oxygen per
cation, changed impurity bonds, an adjacent Zr pair, and the shift from thermal
expansion. The simple-cubic value does not stand for three dimensions in
general: lattice geometry and spring type set the size and sign of that shift.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

amu = const.atomic_mass
mass_hf = 178.5 * amu
mass_zr = 91.2 * amu
mass_o = 16.0 * amu
spring = 100.0            # N/m, chosen model value
spacing_nm = 0.36         # rough cation spacing
to_wavenumber = 1.0 / (2 * np.pi * const.c * 100)   # rad/s -> 1/cm


def ring_modes(masses, springs):
    """Squared frequencies and mass-weighted vectors; springs[i] joins i, i+1."""
    count = len(masses)
    force = np.zeros((count, count))
    for i in range(count):
        j = (i + 1) % count
        force[i, i] += springs[i]
        force[j, j] += springs[i]
        force[i, j] -= springs[i]
        force[j, i] -= springs[i]
    root = np.sqrt(masses)
    return np.linalg.eigh(force / np.outer(root, root))


def defect_ring(host, impurity, bond_factor=1.0, size=400, impurities=(0,)):
    masses = np.full(size, host)
    masses[list(impurities)] = impurity
    springs = np.full(size, spring)
    springs[0] *= bond_factor
    springs[-1] *= bond_factor
    return ring_modes(masses, springs)


def ratio_formula(host, impurity):
    return host / np.sqrt(impurity * (2 * host - impurity))


# Perfect host: the numerical band top against 2 sqrt(K/M)
w_max = 2 * np.sqrt(spring / mass_hf)
perfect, _ = defect_ring(mass_hf, mass_hf)
assert abs(np.sqrt(perfect[-1]) / w_max - 1) < 1e-10

# Frequency and number of bound modes for several light impurities
for impurity in (0.2 * mass_hf, mass_zr, 0.9 * mass_hf):
    squares, _ = defect_ring(mass_hf, impurity)
    above = squares[squares > w_max**2 * (1 + 1e-9)]
    assert len(above) == 1
    assert abs(np.sqrt(above[0]) / w_max
               - ratio_formula(mass_hf, impurity)) < 1e-9

# A heavy impurity in a light host must leave no mode above the band
heavy, _ = defect_ring(mass_zr, mass_hf)
heavy_count = int(np.sum(heavy > 4 * spring / mass_zr * (1 + 1e-9)))
assert heavy_count == 0

# Shape and energy shares of the Zr mode
squares, vectors = defect_ring(mass_hf, mass_zr)
w_local = np.sqrt(squares[-1])
ratio = w_local / w_max
decay = mass_zr / (2 * mass_hf - mass_zr)
masses = np.full(400, mass_hf)
masses[0] = mass_zr
shape = vectors[:, -1] / np.sqrt(masses)
relative = shape / shape[0]
for n in range(1, 7):
    assert abs(relative[n] - (-decay)**n) < 1e-9
    assert abs(relative[-n] - (-decay)**n) < 1e-9
kinetic_share = vectors[0, -1]**2
stretch_squared = (np.roll(shape, -1) - shape)**2
elastic_share = (stretch_squared[0] + stretch_squared[-1]) / stretch_squared.sum()
assert abs(kinetic_share - (1 - decay)) < 1e-9
assert abs(elastic_share - (1 - decay**2)) < 1e-9

# Response to a change of the two impurity springs
step = 1e-4
stiff, _ = defect_ring(mass_hf, mass_zr, 1 + step)
soft, _ = defect_ring(mass_hf, mass_zr, 1 - step)
sensitivity = (np.log(stiff[-1]) - np.log(soft[-1])) / (4 * step)
assert abs(sensitivity - (1 - decay**2) / 2) < 1e-6
ratio_stiff = np.sqrt(defect_ring(mass_hf, mass_zr, 1.1)[0][-1]) / w_max
ratio_soft = np.sqrt(defect_ring(mass_hf, mass_zr, 0.9)[0][-1]) / w_max

# Two adjacent Zr atoms; the out-of-phase pair obeys a quadratic for its decay
pair, _ = defect_ring(mass_hf, mass_zr, impurities=(0, 1))
pair_above = pair[pair > w_max**2 * (1 + 1e-9)]
assert len(pair_above) == 1
ratio_pair = np.sqrt(pair_above[0]) / w_max
mass_ratio = mass_zr / mass_hf
pair_decay = max(np.roots([1 - mass_ratio, 3 - 2 * mass_ratio, -mass_ratio]))
assert abs(ratio_pair - (1 + pair_decay) / (2 * np.sqrt(pair_decay))) < 1e-9


def gap_ratio(oxygen_mass):
    """Zr gap mode over acoustic top when oxygen sits between the cations."""
    cells = 200
    masses_o = np.empty(2 * cells)
    masses_o[0::2] = mass_hf
    masses_o[1::2] = oxygen_mass
    masses_o[0] = mass_zr
    bond = 2 * spring
    levels, _ = ring_modes(masses_o, np.full(2 * cells, bond))
    bottom = 2 * bond / mass_hf
    top = 2 * bond / oxygen_mass
    inside = levels[(levels > bottom * (1 + 1e-8)) & (levels < top * (1 - 1e-8))]
    assert len(inside) == 1
    return np.sqrt(inside[0] / bottom)


# Nearly massless oxygen must return the simple chain
assert abs(gap_ratio(0.001 * amu) - ratio) < 1e-4
ratio_oxygen = gap_ratio(mass_o)


def lattice_ratio(dimension, points=40):
    """Bound-mode ratio from the zone sum of a scalar cubic lattice."""
    q = 2 * np.pi * (np.arange(points) + 0.5) / points
    one = (1 - np.cos(q)) / (2 * dimension)
    band = one
    for _ in range(dimension - 1):
        band = np.add.outer(band, one)
    defect = 1 - mass_zr / mass_hf
    root = brentq(lambda z: defect * z * np.mean(1 / (z - band)) - 1, 1.01, 3)
    return np.sqrt(root)


assert abs(lattice_ratio(1) - ratio) < 1e-8
ratio_cubic = lattice_ratio(3)

# Independent check of the cubic result: diagonalize a periodic cube
edge = 10
unit = np.eye(edge)
line = 2 * unit - np.roll(unit, 1, axis=0) - np.roll(unit, -1, axis=0)
cube = (np.kron(np.kron(line, unit), unit) + np.kron(np.kron(unit, line), unit)
        + np.kron(np.kron(unit, unit), line)) / 12
cube[0, :] /= np.sqrt(mass_ratio)
cube[:, 0] /= np.sqrt(mass_ratio)
ratio_cube = np.sqrt(np.linalg.eigvalsh(cube)[-1])
assert abs(ratio_cube - ratio_cubic) < 1e-3

# Rough softening from thermal expansion alone:
# relative shift = -Grueneisen * expansion * heating
grueneisen, expansion, heating = 1.5, 2e-5, 100.0
thermal_percent = -100 * grueneisen * expansion * heating

# The claim of the topic
assert abs(ratio - 1.15) < 0.005

print(f"host mass Hf: {mass_hf/amu:.1f} u")
print(f"impurity mass Zr: {mass_zr/amu:.1f} u")
print(f"spring constant (chosen): {spring:.0f} N/m")
print(f"cation spacing (rough): {spacing_nm:.2f} nm")
print(f"mass ratio Zr/Hf: {mass_ratio:.4f}")
print(f"mass defect epsilon: {1-mass_ratio:.4f}")
print(f"host maximum angular frequency: {w_max:.4e} rad/s")
print(f"host maximum: {w_max*to_wavenumber:.1f} 1/cm")
print(f"local mode: {w_local*to_wavenumber:.1f} 1/cm")
print(f"local mode, converted: {w_local/(2*np.pi)/1e12:.2f} THz")
print(f"local quantum: {const.hbar*w_local/const.e*1000:.1f} meV")
print(f"ratio from ring diagonalization: {ratio:.5f}")
print(f"ratio from formula: {ratio_formula(mass_hf, mass_zr):.5f}")
print(f"decay factor t: {decay:.4f}")
for n in range(1, 4):
    print(f"displacement u_{n}/u_0: {relative[n]:.4f}")
print(f"amplitude decay length: {spacing_nm/np.log(1/decay):.3f} nm")
print(f"kinetic energy share of Zr: {100*kinetic_share:.1f} %")
print(f"elastic energy share of its two bonds: {100*elastic_share:.1f} %")
print(f"d ln(w_local)/d ln(K'): {sensitivity:.4f}")
print(f"modes above band, Hf impurity in Zr chain: {heavy_count}")
print(f"ratio, Zr springs +10 %: {ratio_stiff:.4f}")
print(f"ratio, Zr springs -10 %: {ratio_soft:.4f}")
print(f"oxygen mass: {mass_o/amu:.1f} u")
print(f"cation-oxygen spring: {2*spring:.0f} N/m")
print(f"ratio with explicit oxygen: {ratio_oxygen:.4f}")
print(f"ratio in scalar simple-cubic lattice: {ratio_cubic:.4f}")
print(f"same, periodic cube of {edge**3} atoms: {ratio_cube:.4f}")
print(f"modes above band for adjacent Zr pair: {len(pair_above)}")
print(f"ratio for adjacent Zr pair: {ratio_pair:.4f}")
for fraction in (0.01, 0.50):
    print(f"Zr without Zr neighbour at {100*fraction:.0f} % Zr: "
          f"{100*(1-fraction)**2:.1f} %")
print(f"Grueneisen parameter (rough): {grueneisen:.1f}")
print(f"volume expansion (rough): {expansion:.1e} 1/K")
print(f"frequency shift from expansion alone, 300 to 400 K (rough): {thermal_percent:.1f} %")
print("all good")
```

Printed output:

```
host mass Hf: 178.5 u
impurity mass Zr: 91.2 u
spring constant (chosen): 100 N/m
cation spacing (rough): 0.36 nm
mass ratio Zr/Hf: 0.5109
mass defect epsilon: 0.4891
host maximum angular frequency: 3.6736e+13 rad/s
host maximum: 195.0 1/cm
local mode: 223.6 1/cm
local mode, converted: 6.70 THz
local quantum: 27.7 meV
ratio from ring diagonalization: 1.14647
ratio from formula: 1.14647
decay factor t: 0.3431
displacement u_1/u_0: -0.3431
displacement u_2/u_0: 0.1177
displacement u_3/u_0: -0.0404
amplitude decay length: 0.337 nm
kinetic energy share of Zr: 65.7 %
elastic energy share of its two bonds: 88.2 %
d ln(w_local)/d ln(K'): 0.4411
modes above band, Hf impurity in Zr chain: 0
ratio, Zr springs +10 %: 1.1965
ratio, Zr springs -10 %: 1.0956
oxygen mass: 16.0 u
cation-oxygen spring: 200 N/m
ratio with explicit oxygen: 1.1303
ratio in scalar simple-cubic lattice: 1.0663
same, periodic cube of 1000 atoms: 1.0663
modes above band for adjacent Zr pair: 1
ratio for adjacent Zr pair: 1.2598
Zr without Zr neighbour at 1 % Zr: 98.0 %
Zr without Zr neighbour at 50 % Zr: 25.0 %
Grueneisen parameter (rough): 1.5
volume expansion (rough): 2.0e-05 1/K
frequency shift from expansion alone, 300 to 400 K (rough): -0.3 %
all good
```
